# Maximum-overlap selection for a delta-SCF defect excitation, and how aufbau loses it: test program

```python
"""
Maximum-overlap selection for a delta-SCF excitation of a defect model.

Result under test: promote one electron h -> l in one spin channel. With
D = J_hl - K_hl and frozen promotion energy Delta, the Fock operator of the
promoted determinant has diagonal gap e_l - e_h = Delta - D. If positive,
aufbau refills h and collapses; maximum overlap can keep the excitation.

Model: six dangling orbitals of a neutral SiC divacancy (three C, three Si),
4 up and 2 down electrons. h = one-electron matrix, U = on-site repulsion,
V = intersite repulsion, P = density matrix, F = Fock matrix. Energies in eV.
Full diagonalization in all 225 determinants is the independent reference.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const

N_SITE, N_UP, N_DN = 6, 4, 2
BOND = 1.89             # Si-C bond length, angstrom
LEVEL_SI = 1.5          # Si dangling level above C level
SITE_SHIFT = -0.2       # low-symmetry shift of the first C orbital
T_CC, T_SISI, T_CSI = -0.5, -1.0, -0.15
U_C, U_SI = 2.4, 1.8
EPS_R = 6.5
BETA = 0.4
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom


def make_model(t_cc=T_CC, eps_r=EPS_R):
    radius = BOND * np.sqrt(8) / 3
    sites = []
    for k in range(3):
        a = 2 * np.pi * k / 3
        sites.append([radius*np.cos(a), radius*np.sin(a), -BOND/3])
    for k in range(3):
        a = 2 * np.pi * k / 3 + np.pi / 3
        sites.append([radius*np.cos(a), radius*np.sin(a), 4*BOND/3])
    sites = np.array(sites)
    dist = np.linalg.norm(sites[:, None] - sites[None], axis=2)
    h = np.diag([SITE_SHIFT, 0, 0, LEVEL_SI, LEVEL_SI, LEVEL_SI]).astype(float)
    V = np.zeros((N_SITE, N_SITE))
    for i, j in combinations(range(N_SITE), 2):
        V[i, j] = V[j, i] = COULOMB / (eps_r * dist[i, j])
        if j < 3:
            hop = t_cc
        elif i >= 3:
            hop = T_SISI
        else:
            hop = T_CSI if dist[i, j] < 4.0 else 0.0
        h[i, j] = h[j, i] = hop
    U = np.array([U_C]*3 + [U_SI]*3)
    return h, U, V, dist


def densities(orbs):
    return np.array([c @ c.T for c in orbs])


def fock(model, P):
    h, U, V, _ = model
    n = [np.diag(p) for p in P]
    hartree = V @ (n[0] + n[1] - 1)
    return [h + np.diag(U*(n[1-s] - 0.5) + hartree) - V*P[s] for s in (0, 1)]


def mean_field_energy(model, P):
    h, U, V, _ = model
    nu, nd = np.diag(P[0]), np.diag(P[1])
    q = nu + nd - 1
    return (np.sum(h*(P[0]+P[1])) + np.sum(U*(nu-0.5)*(nd-0.5))
            + 0.5*q @ V @ q - 0.5*np.sum(V*(P[0]**2 + P[1]**2)))


def projections(reference, coefficients):
    return np.linalg.norm(reference.T @ coefficients, axis=0)


def scf(model, start, rule, beta=BETA, max_iter=600):
    """rule: 'aufbau', 'previous' or 'initial' (overlap reference)."""
    P = densities(start)
    reference = [c.copy() for c in start]
    converged = False
    for iteration in range(1, max_iter + 1):
        eps, coef, occ = [], [], []
        for s, F in enumerate(fock(model, P)):
            e, C = np.linalg.eigh(F)
            count = start[s].shape[1]
            if rule == 'aufbau':
                chosen = np.arange(count)
            else:
                p = projections(reference[s], C)
                chosen = np.sort(np.argsort(-p)[:count])
            eps.append(e)
            coef.append(C)
            occ.append(chosen)
        orbs = [coef[s][:, occ[s]] for s in (0, 1)]
        P_new = densities(orbs)
        if np.linalg.norm(P_new - P) < 1e-10:
            converged = True
            break
        P = P + beta*(P_new - P)
        if rule == 'previous':
            reference = orbs
    return dict(E=mean_field_energy(model, P_new), eps=eps, C=coef, occ=occ,
                orbs=orbs, n_iter=iteration, ok=converged)


def ground_state(model):
    C = np.linalg.eigh(model[0])[1]
    return scf(model, [C[:, :N_UP], C[:, :N_DN]], 'aufbau')


def promote(ground):
    return [ground['orbs'][0], ground['C'][1][:, [0, 2]]]


def direct_minus_exchange(V, a, b):
    return (a*a) @ V @ (b*b) - (a*b) @ V @ (a*b)


def det_overlap_sq(A, B):
    return np.prod([np.linalg.det(A[s].T @ B[s])**2 for s in (0, 1)])


# ---- full space of determinants ----
def transition_operators(count):
    dets = list(combinations(range(N_SITE), count))
    where = {d: k for k, d in enumerate(dets)}
    ops = np.zeros((N_SITE, N_SITE, len(dets), len(dets)))
    for d in dets:
        for j in d:
            for i in range(N_SITE):
                if i != j and i in d:
                    continue
                new = tuple(sorted([k for k in d if k != j] + [i]))
                between = sum(min(i, j) < k < max(i, j) for k in d)
                ops[i, j, where[new], where[d]] = (-1)**between
    return dets, ops


DETS_UP, OPS_UP = transition_operators(N_UP)
DETS_DN, OPS_DN = transition_operators(N_DN)


def full_hamiltonian(model):
    h, U, V, _ = model
    H = (np.kron(np.einsum('ij,ijab->ab', h, OPS_UP), np.eye(len(DETS_DN)))
         + np.kron(np.eye(len(DETS_UP)), np.einsum('ij,ijab->ab', h, OPS_DN)))
    diagonal = []
    for du in DETS_UP:
        nu = np.array([i in du for i in range(N_SITE)], float)
        for dd in DETS_DN:
            nd = np.array([i in dd for i in range(N_SITE)], float)
            q = nu + nd - 1
            diagonal.append(np.sum(U*(nu-0.5)*(nd-0.5)) + 0.5*q @ V @ q)
    return H + np.diag(diagonal)


def determinant_vector(orbs):
    up = [np.linalg.det(orbs[0][list(d)]) for d in DETS_UP]
    dn = [np.linalg.det(orbs[1][list(d)]) for d in DETS_DN]
    return np.kron(up, dn)


model = make_model()
h, U, V, dist = model
H_full = full_hamiltonian(model)


def full_energy(orbs):
    v = determinant_vector(orbs)
    return v @ H_full @ v


# ---- ground state and promotion with frozen orbitals ----
ground = ground_state(model)
assert ground['ok']
assert abs(full_energy(ground['orbs']) - ground['E']) < 1e-8
start = promote(ground)
eps_h, eps_l = ground['eps'][1][1:3]
orb_h, orb_l = ground['C'][1][:, 1], ground['C'][1][:, 2]
D0 = direct_minus_exchange(V, orb_h, orb_l)
frozen = full_energy(start) - full_energy(ground['orbs'])
assert abs(frozen - (eps_l - eps_h - D0)) < 1e-8
F_first = fock(model, densities(start))[1]
gap_first = orb_l @ F_first @ orb_l - orb_h @ F_first @ orb_h
assert abs(gap_first - (frozen - D0)) < 1e-8
coupling_change = orb_h @ (F_first - fock(
    model, densities(ground['orbs']))[1]) @ orb_l
assert abs(coupling_change) < 1e-8
first_eps, first_C = np.linalg.eigh(F_first)
first_p = projections(start[1], first_C)

# ---- maximum overlap against aufbau ----
mom = scf(model, start, 'previous')
imom = scf(model, start, 'initial')
collapse = scf(model, start, 'aufbau')
restart = scf(model, mom['orbs'], 'aufbau')
undamped = scf(model, start, 'previous', beta=1.0)
assert mom['ok'] and imom['ok'] and collapse['ok'] and restart['ok']
assert abs(mom['E'] - imom['E']) < 1e-8
assert mom['E'] - ground['E'] > 0.1
assert abs(collapse['E'] - ground['E']) < 1e-8
assert abs(restart['E'] - ground['E']) < 1e-8
assert abs(full_energy(mom['orbs']) - mom['E']) < 1e-8
excitation = mom['E'] - ground['E']

# ---- stationarity under every occupied-virtual rotation ----
def rotated(orbs, s, column, virtual, angle):
    out = [c.copy() for c in orbs]
    out[s][:, column] = (np.cos(angle)*orbs[s][:, column]
                         + np.sin(angle)*virtual)
    return out


slopes = []
for s in (0, 1):
    empty = [a for a in range(N_SITE) if a not in mom['occ'][s]]
    for col in range(mom['orbs'][s].shape[1]):
        for a in empty:
            vir = mom['C'][s][:, a]
            slopes.append((full_energy(rotated(mom['orbs'], s, col, vir, 1e-4))
                           - full_energy(rotated(mom['orbs'], s, col, vir,
                                                 -1e-4))) / 2e-4)
max_slope = np.max(np.abs(slopes))
assert max_slope < 1e-6

# ---- hole and promoted electron at the converged excited state ----
C_dn = mom['C'][1]
empty_dn = [a for a in range(N_SITE) if a not in mom['occ'][1]]
hole = max(empty_dn, key=lambda a: abs(C_dn[:, a] @ orb_h))
col_l = int(np.argmax(np.abs(orb_l @ mom['orbs'][1])))
elec = mom['occ'][1][col_l]
v_hole, v_elec = C_dn[:, hole], C_dn[:, elec]
e_hole, e_elec = mom['eps'][1][hole], mom['eps'][1][elec]
D1 = direct_minus_exchange(V, v_hole, v_elec)
step = 1e-3
curvature = (full_energy(rotated(mom['orbs'], 1, col_l, v_hole, step))
             + full_energy(rotated(mom['orbs'], 1, col_l, v_hole, -step))
             - 2*full_energy(mom['orbs'])) / step**2
assert abs(curvature - 2*(e_hole - e_elec - D1)) < 1e-4
assert curvature < 0 and e_hole < e_elec

# response of the pair to a small rotation, measured by diagonalization
ratio = D1 / (e_hole - e_elec)
angle = 1e-4
F_rot = fock(model, densities(rotated(mom['orbs'], 1, col_l, v_hole, angle)))[1]
pair = np.column_stack([v_elec, v_hole])
vectors = np.linalg.eigh(pair.T @ F_rot @ pair)[1]
kept = vectors[:, np.argmax(np.abs(vectors[0]))]
measured_ratio = kept[1] / kept[0] / angle
assert abs(measured_ratio - ratio) < 1e-3*max(1, abs(ratio))
beta_limit = 2 / (1 - ratio)

# ---- spin and full diagonalization ----
spin_sq_op = (2 + N_DN)*np.eye(len(H_full))
for i in range(N_SITE):
    for j in range(N_SITE):
        spin_sq_op -= np.kron(OPS_UP[i, j], OPS_DN[j, i])
vec_g = determinant_vector(ground['orbs'])
vec_x = determinant_vector(mom['orbs'])
spin_x = 2 + N_DN - np.sum((mom['orbs'][0].T @ mom['orbs'][1])**2)
assert abs(spin_x - vec_x @ spin_sq_op @ vec_x) < 1e-8
overlap_gx = det_overlap_sq(ground['orbs'], mom['orbs'])
assert abs(overlap_gx - (vec_g @ vec_x)**2) < 1e-8
E_full, W = np.linalg.eigh(H_full)
assert E_full[0] <= ground['E'] + 1e-9
weights_g, weights_x = (W.T @ vec_g)**2, (W.T @ vec_x)**2
match_g, match_x = int(np.argmax(weights_g)), int(np.argmax(weights_x))
full_excitation = E_full[match_x] - E_full[match_g]
spin_full = W[:, match_x] @ spin_sq_op @ W[:, match_x]

# ---- weaker hopping: opposite order of the first Fock levels ----
T_WEAK = -0.2
weak = make_model(t_cc=T_WEAK)
weak_ground = ground_state(weak)
assert weak_ground['ok']
weak_start = promote(weak_ground)
wh, wl = weak_ground['C'][1][:, 1], weak_ground['C'][1][:, 2]
weak_F = fock(weak, densities(weak_start))[1]
weak_gap = wl @ weak_F @ wl - wh @ weak_F @ wh
for mod, gs, st, gap in ((model, ground, start, gap_first),
                         (weak, weak_ground, weak_start, weak_gap)):
    one = scf(mod, st, 'aufbau', max_iter=1)
    to_ground = det_overlap_sq(one['orbs'], gs['orbs'])
    to_excited = det_overlap_sq(one['orbs'], st)
    assert (gap > 0) == (to_ground > to_excited)
weak_keep = to_excited
weak_aufbau = scf(weak, weak_start, 'aufbau')
weak_mom = scf(weak, weak_start, 'initial')


# ---- sensitivity to neglected or uncertain physics ----
def excitation_for(**changes):
    mod = make_model(**changes)
    gs = ground_state(mod)
    ex = scf(mod, promote(gs), 'initial')
    assert gs['ok'] and ex['ok']
    return ex['E'] - gs['E']


EPS_STATIC = 9.7
shift_screen = excitation_for(eps_r=EPS_STATIC) - excitation
shift_hop = excitation_for(t_cc=1.1*T_CC) - excitation
HUANG_RHYS, PHONON = 3.0, 0.035   # rough typical values
lattice = HUANG_RHYS*PHONON
thermal = const.k*300/const.e
wavelength = const.h*const.c/(excitation*const.e)*1e9

print(f"Si-C bond length {BOND:.2f} angstrom; dielectric constant {EPS_R}")
print(f"C level 0, Si level {LEVEL_SI}, first C shift {SITE_SHIFT} eV")
print(f"hopping C-C {T_CC}, Si-Si {T_SISI}, C-Si {T_CSI} eV")
print(f"on-site U: C {U_C}, Si {U_SI} eV; damping beta {BETA}")
print(f"C-C distance {dist[0,1]:.3f} angstrom, V_CC {V[0,1]:.4f} eV")
print(f"C-Si near distance {dist[0,3]:.3f} angstrom, V {V[0,3]:.4f} eV")
print(f"C-Si far distance {dist[0,4]:.3f} angstrom, V {V[0,4]:.4f} eV")
print(f"ground energy {ground['E']:.6f} eV, iterations {ground['n_iter']}")
print("ground up levels (eV):", np.round(ground['eps'][0], 3))
print("ground down levels (eV):", np.round(ground['eps'][1], 3))
print(f"h level {eps_h:.4f}, l level {eps_l:.4f} eV")
print(f"weight on C sites: h {np.sum(orb_h[:3]**2):.3f}, "
      f"l {np.sum(orb_l[:3]**2):.3f}")
print(f"J-K of ground orbitals h,l: {D0:.4f} eV")
print(f"frozen promotion energy: {frozen:.4f} eV")
print(f"first promoted Fock gap l-h: {gap_first:.4f} eV")
print("first down-spin selection: level (eV), projection p")
for e, p in zip(first_eps, first_p):
    print(f"  {e:9.4f}  {p:.4f}")
print(f"MOM energy {mom['E']:.6f} eV, iterations {mom['n_iter']}")
print(f"initial-reference MOM energy {imom['E']:.6f} eV, "
      f"iterations {imom['n_iter']}")
print(f"aufbau energy from promotion {collapse['E']:.6f} eV, "
      f"iterations {collapse['n_iter']}")
print(f"aufbau energy from MOM state {restart['E']:.6f} eV, "
      f"iterations {restart['n_iter']}")
print(f"delta-SCF excitation {excitation:.4f} eV = {wavelength:.1f} nm")
print(f"orbital relaxation lowering {frozen-excitation:.4f} eV")
print("MOM down levels (eV):", np.round(mom['eps'][1], 3))
print("MOM occupied down indices (from 0):", mom['occ'][1])
print(f"MOM hole level {e_hole:.4f}, electron level {e_elec:.4f} eV")
print(f"J-K at MOM state {D1:.4f} eV")
print(f"largest energy slope {max_slope:.1e} eV/rad")
print(f"hole-electron curvature {curvature:.4f} eV/rad^2")
print(f"pair ratio r {ratio:.4f}, measured {measured_ratio:.4f}")
print(f"pair damping limit beta < {beta_limit:.4f}")
print(f"undamped MOM converged {undamped['ok']}, "
      f"iterations {undamped['n_iter']}")
print(f"MOM S^2 {spin_x:.4f}; squared overlap with ground {overlap_gx:.2e}")
print(f"full-model excitation {full_excitation:.4f} eV, S^2 {spin_full:.4f}")
print(f"matched full states (from 0): {match_g}, {match_x}")
print(f"determinant weights: ground {weights_g[match_g]:.4f}, "
      f"excited {weights_x[match_x]:.4f}")
print(f"delta-SCF minus full model {excitation-full_excitation:.4f} eV")
print(f"weak C-C hopping {T_WEAK} eV: first gap {weak_gap:.4f} eV")
print(f"weak case first-step excited overlap squared {weak_keep:.4f}")
print(f"weak aufbau above ground {weak_aufbau['E']-weak_ground['E']:.6f} eV, "
      f"converged {weak_aufbau['ok']}, iterations {weak_aufbau['n_iter']}")
print(f"weak MOM above ground {weak_mom['E']-weak_ground['E']:.6f} eV, "
      f"converged {weak_mom['ok']}, iterations {weak_mom['n_iter']}")
print(f"shift for dielectric constant {EPS_STATIC}: {shift_screen:.4f} eV")
print(f"shift for 10% stronger C-C hopping: {shift_hop:.4f} eV")
print(f"rough lattice inputs: S {HUANG_RHYS}, phonon {PHONON} eV")
print(f"rough lattice relaxation {lattice:.3f} eV")
print(f"thermal energy at 300 K {thermal:.4f} eV")
print("no test failed")
```

Output:

```
Si-C bond length 1.89 angstrom; dielectric constant 6.5
C level 0, Si level 1.5, first C shift -0.2 eV
hopping C-C -0.5, Si-Si -1.0, C-Si -0.15 eV
on-site U: C 2.4, Si 1.8 eV; damping beta 0.4
C-C distance 3.086 angstrom, V_CC 0.7178 eV
C-Si near distance 3.619 angstrom, V 0.6121 eV
C-Si far distance 4.756 angstrom, V 0.4658 eV
ground energy -3.547396 eV, iterations 61
ground up levels (eV): [-1.729 -1.017 -0.075 -0.051  2.532  2.539]
ground down levels (eV): [-1.294 -0.338  1.693  1.816  2.552  2.565]
h level -0.3383, l level 1.6930 eV
weight on C sites: h 0.890, l 0.969
J-K of ground orbitals h,l: 0.7024 eV
frozen promotion energy: 1.3290 eV
first promoted Fock gap l-h: 0.6267 eV
first down-spin selection: level (eV), projection p
    -1.2796  0.9997
     0.3649  0.0235
     0.9907  1.0000
     1.8241  0.0000
     2.5221  0.0068
     2.5716  0.0000
MOM energy -2.220334 eV, iterations 72
initial-reference MOM energy -2.220334 eV, iterations 72
aufbau energy from promotion -3.547396 eV, iterations 64
aufbau energy from MOM state -3.547396 eV, iterations 65
delta-SCF excitation 1.3271 eV = 934.3 nm
orbital relaxation lowering 0.0019 eV
MOM down levels (eV): [-1.28   0.365  0.986  1.823  2.528  2.572]
MOM occupied down indices (from 0): [0 2]
MOM hole level 0.3646, electron level 0.9860 eV
J-K at MOM state 0.7051 eV
largest energy slope 5.6e-11 eV/rad
hole-electron curvature -2.6530 eV/rad^2
pair ratio r -1.1347, measured -1.1347
pair damping limit beta < 0.9369
undamped MOM converged False, iterations 600
MOM S^2 2.0073; squared overlap with ground 2.78e-06
full-model excitation 1.3222 eV, S^2 2.0000
matched full states (from 0): 0, 1
determinant weights: ground 0.9924, excited 0.9723
delta-SCF minus full model 0.0049 eV
weak C-C hopping -0.2 eV: first gap -0.2189 eV
weak case first-step excited overlap squared 0.9998
weak aufbau above ground -0.000000 eV, converged True, iterations 144
weak MOM above ground 0.382955 eV, converged False, iterations 600
shift for dielectric constant 9.7: -0.0008 eV
shift for 10% stronger C-C hopping: 0.1375 eV
rough lattice inputs: S 3.0, phonon 0.035 eV
rough lattice relaxation 0.105 eV
thermal energy at 300 K 0.0259 eV
no test failed
```
